# Adatom capture by moving, perfectly absorbing steps on a vicinal surface: a program that tests the result

```python
"""Capture of adatoms by perfectly absorbing, moving steps.

Result under test: in the frame of steps moving at speed V towards +x,
    D n'' + V n' + F = 0,  n(0) = n(L) = 0,
has the solution
    n = (F/V) [ L (1-exp(-V x/D))/(1-exp(-P)) - x ],  P = V L/D,
and the ascending edge x=0 captures the share
    f = 1/(1-exp(-P)) - 1/P  of all atoms landing on the terrace.
With V = Omega F L the excess f-1/2 equals the mean adatom coverage.
D: diffusion constant, F: landing rate per area, L: terrace width,
Omega: area per crystal site, n: adatom density, u = x/L.
Lattice tests use the site spacing as length and one layer as 1/F.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, expm
from scipy.optimize import brentq, minimize_scalar


def scaled_profile(u, P):
    """Density in units of F L^2/D."""
    return (np.expm1(-P * u) / np.expm1(-P) - u) / P


def ascending_share(P):
    return 0.5 * (1 + 1 / np.tanh(P / 2) - 2 / P)


def hopping_matrix(N, hop):
    """Interior sites 1..N-1 between edge sites 0 and N."""
    return hop * (np.diag(-2.0 * np.ones(N - 1))
                  + np.diag(np.ones(N - 2), 1)
                  + np.diag(np.ones(N - 2), -1))


def moving_lattice(N, P, edge=0.0):
    """Periodic state in the laboratory frame, with no drift term.

    Both edges jump one site per period; edge sites hold coverage 'edge'.
    Atoms land on interior sites only. Returns the ascending share of
    these atoms and the time-averaged coverage of each interior site.
    """
    hop, period = N**2 / P, 1.0 / N
    A = hopping_matrix(N, hop)
    w, Q = eigh(A)
    propagate = (Q * np.exp(w * period)) @ Q.T
    source = np.ones(N - 1)
    source[0] += hop * edge
    source[-1] += hop * edge
    static = np.linalg.solve(A, -source)
    shift = np.eye(N - 1, k=1)
    fresh_site = np.zeros(N - 1)
    fresh_site[-1] = edge
    rhs = shift @ (static - propagate @ static) + fresh_site
    start = np.linalg.solve(np.eye(N - 1) - shift @ propagate, rhs)
    end = static + propagate @ (start - static)
    integral = period * static + np.linalg.solve(A, end - start)
    # The ascending edge sweeps up the site ahead of it; the descending
    # edge leaves its own edge coverage on the newly formed terrace site.
    left = hop * (integral[0] - edge * period) + end[0]
    right = hop * (integral[-1] - edge * period) - edge
    assert abs((left + right) / ((N - 1) * period) - 1) < 1e-7
    return left / (left + right), integral / period


def self_driven_speed(N, P, duration=2.0):
    """Speed when a step advances once per captured atom per row.

    Atoms landing directly on an edge site count as captured.
    """
    hop, dt = N**2 / P, 1.0 / (400 * N)
    A = hopping_matrix(N, hop)
    propagate = expm(A * dt)
    static = np.linalg.solve(A, -np.ones(N - 1))
    n, caught, jumps = np.zeros(N - 1), 0.0, []
    for k in range(int(round(duration / dt))):
        new = static + propagate @ (n - static)
        ends = n[0] + n[-1] + new[0] + new[-1]
        caught += dt * (1.0 + 0.5 * hop * ends)
        n = new
        if caught >= 1.0:
            caught += n[0] - 1.0
            n = np.append(n[1:], 0.0)
            jumps.append((k + 1) * dt)
    return 20 / (jumps[-1] - jumps[-21])


# Symbolic check of equation, edge conditions, shares and series
u, p = sp.symbols("u P", positive=True)
g = ((1 - sp.exp(-p * u)) / (1 - sp.exp(-p)) - u) / p
assert sp.simplify(sp.diff(g, u, 2) + p * sp.diff(g, u) + 1) == 0
assert sp.simplify(g.subs(u, 0)) == 0
assert sp.simplify(g.subs(u, 1)) == 0
left_sym = sp.diff(g, u).subs(u, 0)
right_sym = -sp.diff(g, u).subs(u, 1)
assert sp.simplify(left_sym + right_sym - 1) == 0
for value in (0.3, 2.0, 7.0):
    assert abs(float(left_sym.subs(p, value))
               - ascending_share(value)) < 1e-11
series = sp.series(left_sym, p, 0, 4).removeO()
target = sp.Rational(1, 2) + p / 12 - p**3 / 720
assert sp.simplify(series - target) == 0
assert abs(ascending_share(60.0) - (1 - 1 / 60.0)) < 1e-12

# Laboratory-frame lattice against the continuum result
N_fine = 400
print("ILLUSTRATION: share of ascending edge (no unit)")
for P in (0.5, 2.0, 6.0):
    share, coverage = moving_lattice(N_fine, P)
    formula = ascending_share(P)
    assert abs(share - formula) < P / N_fine
    print(f"P={P:.1f}: formula {formula:.5f}, lattice {share:.5f}")
    if P == 2.0:
        sites = np.arange(1, N_fine) / N_fine
        smooth = P * scaled_profile(sites, P)
        parabola = P * sites * (1 - sites) / 2
        dev = np.max(abs(coverage - smooth)) / smooth.max()
        dev_par = np.max(abs(coverage - parabola)) / smooth.max()
        assert dev < 0.02 and dev_par > 3 * dev
error_coarse = abs(moving_lattice(100, 0.5)[0] - ascending_share(0.5))
error_fine = abs(moving_lattice(400, 0.5)[0] - ascending_share(0.5))
assert error_fine < 0.5 * error_coarse
print(f"P=2 profile misfit / peak: {dev:.4f}")
print(f"P=2 parabola misfit / peak: {dev_par:.4f}")

# Excess share equals mean coverage, also with occupied edges
for P, edge in ((0.5, 0.0), (2.0, 0.0), (2.0, 0.05)):
    share, coverage = moving_lattice(N_fine, P, edge)
    excess, mean = share - 0.5, coverage.mean()
    assert abs(excess - mean) < 5 / N_fine * excess
    print(f"P={P:.1f}, edge coverage {edge:.2f}:")
    print(f"  excess {excess:.5f}, mean coverage {mean:.5f}")

# Mass balance fixes the speed
speed_ratio = self_driven_speed(60, 2.0) / 60
assert abs(speed_ratio - 1) < 5e-3
print(f"Self-driven speed / (Omega F L): {speed_ratio:.4f}")

# Density maximum and flux divide are different points
P = 2.0
peak = minimize_scalar(lambda s: -scaled_profile(s, P), bounds=(0, 1),
                       method="bounded", options={"xatol": 1e-9}).x
peak_formula = np.log(P / (1 - np.exp(-P))) / P
assert abs(peak - peak_formula) < 1e-6


def scaled_flux(s, h=1e-5):
    slope = (scaled_profile(s + h, P) - scaled_profile(s - h, P)) / (2 * h)
    return -slope - P * scaled_profile(s, P)


divide = brentq(scaled_flux, 0.01, 0.99)
assert abs(divide - ascending_share(P)) < 1e-7
print(f"P=2 density maximum at x/L = {peak:.5f}")
print(f"P=2 zero of flux at x/L = {divide:.5f}")

# Practical case: rough typical values for Ga on vicinal GaAs(001)
T, spacing, width, height = 900.0, 0.40, 8.0, 0.28
layer_rate, E_diff, E_bond = 0.20, 1.50, 0.25
E_edge, E_desorb = 0.10, 2.50
kT = const.k * T / const.e
attempt = 2 * const.k * T / const.h
hop_total = attempt * np.exp(-E_diff / kT)
D = hop_total * spacing**2 / 4
V = layer_rate * width
P = V * width / D
N = int(round(width / spacing))
excess = ascending_share(P) - 0.5
peak_u = np.log(P / (1 - np.exp(-P))) / P
peak_cov = P * scaled_profile(peak_u, P)
print("EXAMPLE: rough GaAs(001) growth parameters")
print(f"Temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"Site spacing {spacing:.2f} nm, terrace {width:.1f} nm")
print(f"Step height {height:.2f} nm")
print(f"Miscut {np.degrees(np.arctan(height / width)):.2f} degrees")
print(f"Growth rate {layer_rate:.2f} monolayers/s")
print(f"Diffusion barrier {E_diff:.2f} eV")
print(f"Attempt rate 2kT/h: {attempt:.3e} 1/s")
print(f"D = {D:.4e} nm^2/s")
print(f"Step speed V = {V:.3f} nm/s")
print(f"P = {P:.4e}")
print(f"Peak coverage {peak_cov:.4e}")
print(f"Excess share = mean coverage {excess:.4e}")
print(f"Ascending share {0.5 + excess:.6f}")
print(f"Descending share {0.5 - excess:.6f}")

# Effects left out of the ideal model, for the same parameters.
# The lattice shares count landings on the N-1 interior sites only, which
# raises the motion excess by about N/(N-1). Counting landings on the
# ascending edge site too would add about 1/(2N) to the share, even at rest.
lattice_excess = moving_lattice(N, P)[0] - 0.5
assert abs(lattice_excess / excess - 1) < 3 / N
eq_cov = np.exp(-2 * E_bond / kT)
total_excess = moving_lattice(N, P, eq_cov)[0] - 0.5
assert abs(total_excess / (excess + eq_cov) - 1) < 3 / N

bond_ratio = np.exp(-E_edge / kT)
A = hopping_matrix(N, 1.0)
A[-1, -1] = -(1 + bond_ratio)
n_static = np.linalg.solve(A, -np.ones(N - 1))
share_barrier = n_static[0] / (n_static[0] + bond_ratio * n_static[-1])
attach = spacing * (1 / bond_ratio - 1)
barrier_excess = attach / (2 * (width + attach))
assert abs(share_barrier - 0.5 - barrier_excess) < 1e-10
equal_length = 2 * width * excess / (1 - 2 * excess)
equal_barrier = kT * np.log(1 + equal_length / spacing)

desorb_rate = attempt * np.exp(-E_desorb / kT)
lost = desorb_rate * (excess + eq_cov) / layer_rate
drive = kT * np.log(1 + peak_cov / eq_cov)
critical_width = E_bond / drive * spacing
nucleation_barrier = E_bond**2 / drive
# Square island: energy -s*drive + 2*E_bond*sqrt(s), maximized on a grid.
# The edge cost is the zero-temperature bond energy. At 900 K edge entropy
# lowers the barrier to about 37 kT (square) or 30 kT (rounded island).
size = np.linspace(1, 4 * (E_bond / drive)**2, 200001)
island_energy = -size * drive + 2 * E_bond * np.sqrt(size)
assert abs(island_energy.max() / nucleation_barrier - 1) < 1e-6
assert abs(np.sqrt(size[island_energy.argmax()]) * spacing
           / critical_width - 1) < 1e-3
print("EFFECTS LEFT OUT, same parameters")
print(f"Sites per terrace {N}")
print(f"Lattice excess, interior landings only {lattice_excess:.4e}")
print(f"Lateral bond energy {E_bond:.2f} eV")
print(f"Equilibrium coverage {eq_cov:.4e}")
print(f"Same lattice excess including it {total_excess:.4e}")
print(f"Extra edge barrier {E_edge:.2f} eV")
print(f"Its attachment length {attach:.3f} nm")
print(f"Excess from that barrier alone {barrier_excess:.4f}")
print(f"Barrier equal to motion effect {equal_barrier:.3e} eV")
print(f"Desorption barrier {E_desorb:.2f} eV")
print(f"Desorbed / deposited {lost:.3e}")
print(f"Nucleation driving energy {drive:.4e} eV")
print(f"Critical island width, no edge entropy {critical_width:.2f} nm")
print(f"Nucleation barrier, no edge entropy {nucleation_barrier:.2f} eV")
print(f"Same barrier / kT, no edge entropy {nucleation_barrier / kT:.1f}")
print(f"P factor per 0.10 eV in E_diff {np.exp(0.10 / kT):.2f}")
print("no test failed")
```

Output:

```
ILLUSTRATION: share of ascending edge (no unit)
P=0.5: formula 0.54149, lattice 0.54159
P=2.0: formula 0.65652, lattice 0.65689
P=6.0: formula 0.83582, lattice 0.83659
P=2 profile misfit / peak: 0.0002
P=2 parabola misfit / peak: 0.1653
P=0.5, edge coverage 0.00:
  excess 0.04159, mean coverage 0.04159
P=2.0, edge coverage 0.00:
  excess 0.15689, mean coverage 0.15687
P=2.0, edge coverage 0.05:
  excess 0.20701, mean coverage 0.20687
Self-driven speed / (Omega F L): 1.0000
P=2 density maximum at x/L = 0.41928
P=2 zero of flux at x/L = 0.65652
EXAMPLE: rough GaAs(001) growth parameters
Temperature 900 K, kT 0.07756 eV
Site spacing 0.40 nm, terrace 8.0 nm
Step height 0.28 nm
Miscut 2.00 degrees
Growth rate 0.20 monolayers/s
Diffusion barrier 1.50 eV
Attempt rate 2kT/h: 3.751e+13 1/s
D = 5.9776e+03 nm^2/s
Step speed V = 1.600 nm/s
P = 2.1413e-03
Peak coverage 2.6766e-04
Excess share = mean coverage 1.7844e-04
Ascending share 0.500178
Descending share 0.499822
EFFECTS LEFT OUT, same parameters
Sites per terrace 20
Lattice excess, interior landings only 1.8737e-04
Lateral bond energy 0.25 eV
Equilibrium coverage 1.5853e-03
Same lattice excess including it 1.8561e-03
Extra edge barrier 0.10 eV
Its attachment length 1.052 nm
Excess from that barrier alone 0.0581
Barrier equal to motion effect 5.518e-04 eV
Desorption barrier 2.50 eV
Desorbed / deposited 3.312e-03
Nucleation driving energy 1.2099e-02 eV
Critical island width, no edge entropy 8.26 nm
Nucleation barrier, no edge entropy 5.17 eV
Same barrier / kT, no edge entropy 66.6
P factor per 0.10 eV in E_diff 3.63
no test failed
```
